**Bracketed solution of the top-of-barrier ballistic transistor**

The program solves $U=U_L+U_C[N(U)-N_0]$ by bisection, where $U$ is the barrier shift, $U_L$ its electrode part, $U_C$ the squared electron charge divided by the total capacitance per area, $N$ the electron density and $N_0$ its value at zero voltages. Right-movers have the source Fermi population and left-movers the drain's. It asserts that the derived bracket holds at each solution, that densities and currents agree with direct wavevector-space quadrature, and that a dilute case agrees with a Lambert-function solution. It also asserts that the current vanishes at zero drain bias for eight gate voltages, and that this zero survives a deliberate 0.05 eV error in $U$. Further assertions cover the zero-bias conductance, the subthreshold swing, the drain-induced shift and the local failure of plain substitution in the on-state. For rough monolayer MoS₂ parameters the output shows an ideal on-current of 809 µA/µm and a swing of 67.6 mV per decade. It also sizes scattering, contact resistance, tunnelling, a higher temperature and other neglected effects. The printed tunnelling factors assume a symmetric parabolic barrier. At a drain voltage of 0.7 V the drain side falls further, and with that drop included the wave equation gives factors of about 1.4 at 12 nm and 22 at 5 nm.

## Program and output

```python
"""
Top-of-barrier ballistic transistor, solved by bracketed bisection.

Result under test: the barrier shift U is the unique root of
    h(U) = U - U_L - U_C * (N(U) - N0),
    U_L = -(a_G V_G + a_D V_D + a_S V_S),  a_G + a_D + a_S = 1,
and lies between U_L and U_L + U_C*(N(U_L)-N0).  Right-movers at the
barrier top have the source Fermi population, left-movers the drain one.
At equal temperatures the current is zero exactly when V_D = V_S.

Symbols: E_top = E0 + U barrier energy (eV), N sheet density (nm^-2),
N0 its value at zero voltages, U_C charging energy times area (eV nm^2),
eta = (contact level - E_top)/kT.  Internal units: eV, nm, s.
Currents are per width in uA/um.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit, lambertw

KB = sc.k / sc.e                              # eV/K
HBAR = sc.hbar / sc.e                         # eV s
H2M = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m_e, eV nm^2
TO_UA_UM = sc.e * 1e9                         # 1/(nm s) -> uA/um

MASS, DEGEN = 0.5, 4                          # mass/m_e, spin*valley
A_G, A_D = 0.88, 0.04
A_S = 1 - A_G - A_D
E0, VDD = 0.40, 0.70                          # eV, V
T_INS, KAPPA, GATE_LEN = 4.0, 16.0, 12.0      # nm, -, nm
C_INS = sc.epsilon_0 * KAPPA / (T_INS * 1e-9)  # F/m^2
U_C = A_G * sc.e / C_INS * 1e18               # eV nm^2

# Trapezoid rule in t = sqrt(energy/kT); the integrands are even in t.
T_NODES = np.arange(221) * 0.05
T_WEIGHTS = np.full(221, 0.05)
T_WEIGHTS[0] = 0.025


def fermi_half(eta):
    x = np.asarray(eta, float)[..., None] - T_NODES**2
    return 2 / np.sqrt(np.pi) * (np.logaddexp(0, x) @ T_WEIGHTS)


def fermi_minus_half(eta):
    x = np.asarray(eta, float)[..., None] - T_NODES**2
    return 2 / np.sqrt(np.pi) * (expit(x) @ T_WEIGHTS)


class Transistor:
    def __init__(self, temp=300.0, charging=U_C):
        self.kt = KB * temp
        self.uc = charging
        self.n_half = DEGEN * MASS * self.kt / (4 * np.pi * H2M)
        self.flux_unit = (DEGEN * self.kt * np.sqrt(2 * MASS * self.kt / H2M)
                          / (4 * np.pi**1.5 * HBAR)) * TO_UA_UM
        self.n0 = self.density(0.0, 0.0, 0.0)

    def etas(self, u, vd, vs):
        return (-vs - E0 - u) / self.kt, (-vd - E0 - u) / self.kt

    def density(self, u, vd, vs=0.0):
        es, ed = self.etas(u, vd, vs)
        return self.n_half * (np.logaddexp(0, es) + np.logaddexp(0, ed))

    def laplace(self, vg, vd, vs=0.0):
        return -(A_G * vg + A_D * vd + A_S * vs)

    def update(self, u, vg, vd, vs=0.0):
        return (self.laplace(vg, vd, vs)
                + self.uc * (self.density(u, vd, vs) - self.n0))

    def mismatch(self, u, vg, vd, vs=0.0):
        return u - self.update(u, vg, vd, vs)

    def solve(self, vg, vd, vs=0.0, details=False):
        first = self.laplace(vg, vd, vs)
        lo, hi = sorted((first, self.update(first, vg, vd, vs)))
        width, steps = hi - lo, 0
        assert self.mismatch(lo, vg, vd, vs) <= 1e-13
        assert self.mismatch(hi, vg, vd, vs) >= -1e-13
        while hi - lo > 1e-13:
            mid = 0.5 * (lo + hi)
            if self.mismatch(mid, vg, vd, vs) > 0:
                hi = mid
            else:
                lo = mid
            steps += 1
        root = 0.5 * (lo + hi)
        return (root, width, steps) if details else root

    def current_at(self, u, vd, vs=0.0):
        es, ed = self.etas(u, vd, vs)
        return float(self.flux_unit * (fermi_half(es) - fermi_half(ed)))

    def current(self, vg, vd, vs=0.0):
        return self.current_at(self.solve(vg, vd, vs), vd, vs)


def half_plane(e_top, level, temp, direction):
    """Density and signed x-flux of one half of k-space, by quadrature."""
    kt = KB * temp
    kmax = np.sqrt(2 * MASS * (max(level - e_top, 0) + 40 * kt) / H2M)
    x, w = np.polynomial.legendre.leggauss(160)
    k, w = 0.5 * kmax * (x + 1), 0.5 * kmax * w
    kx, ky = np.meshgrid(direction * k, k, indexing="ij")
    energy = e_top + H2M * (kx**2 + ky**2) / (2 * MASS)
    occ = expit((level - energy) / kt)
    weight = 2 * DEGEN / (2 * np.pi)**2 * np.outer(w, w)
    velocity = H2M * kx / (MASS * HBAR)
    return (weight * occ).sum(), (weight * occ * velocity).sum() * TO_UA_UM


dev = Transistor()
kt = dev.kt

# Fermi integrals against polylogarithms
for eta in (-12.0, -1.0, 0.7, 3.0):
    z = -mp.exp(eta)
    assert abs(fermi_half(eta) / float(mp.re(-mp.polylog(1.5, z))) - 1) < 1e-9
    assert abs(fermi_minus_half(eta)
               / float(mp.re(-mp.polylog(0.5, z))) - 1) < 1e-9

# Self-consistency and current against direct k-space quadrature
for vg, vd in ((0.0, 0.7), (0.4, 0.05), (0.7, 0.1), (0.7, 0.7)):
    u = dev.solve(vg, vd)
    ns, js = half_plane(E0 + u, 0.0, 300.0, +1)
    nd, jd = half_plane(E0 + u, -vd, 300.0, -1)
    assert abs(u - dev.laplace(vg, vd) - U_C * (ns + nd - dev.n0)) < 1e-8
    assert abs((js + jd) / dev.current(vg, vd) - 1) < 1e-7

# Dilute limit with strong charging: closed Lambert-function solution
strong = Transistor(charging=1000 * U_C)
base = strong.laplace(0.3, 0.1) - strong.uc * strong.n0
amp = strong.n_half * (np.exp(-E0 / kt) + np.exp(-(E0 + 0.1) / kt))
u_lambert = base + kt * lambertw(
    strong.uc * amp * np.exp(-base / kt) / kt).real
u_strong = strong.solve(0.3, 0.1)
assert abs(u_strong - u_lambert) < 2e-5      # Boltzmann error of this size
assert u_strong - strong.laplace(0.3, 0.1) > 0.02

# The reference charge is also handled when the gate depletes the channel
assert strong.solve(-0.2, 0.0) < strong.laplace(-0.2, 0.0)

# The residual bounds the error of any trial potential
u_on, width_on, steps_on = dev.solve(VDD, VDD, details=True)
for trial in np.linspace(-1.5, 1.5, 31):
    assert abs(trial - u_on) <= abs(dev.mismatch(trial, VDD, VDD)) + 1e-11

# A common shift of all terminals changes nothing
i_on = dev.current(VDD, VDD)
assert abs(dev.current(VDD + 0.13, VDD + 0.13, 0.13) / i_on - 1) < 1e-9

# Zero current at zero drain bias; sign of current follows sign of bias
for vg in np.linspace(0, VDD, 8):
    u = dev.solve(vg, 0.0)
    one_way = dev.flux_unit * fermi_half(-(E0 + u) / kt)
    assert abs(dev.current(vg, 0.0)) < 1e-12 * one_way
    for vd in (-0.2, -0.001, 0.001, 0.2):
        assert dev.current(vg, vd) * vd > 0
u_eq = dev.solve(VDD, 0.0)
right = half_plane(E0 + u_eq, 0.0, 300.0, +1)[1]
left = half_plane(E0 + u_eq, 0.0, 300.0, -1)[1]
left_hot = half_plane(E0 + u_eq, 0.0, 310.0, -1)[1]
assert abs(right + left) < 1e-10 * right
assert right + left_hot < -1.0               # hotter drain drives a current

# A wrong potential passes the zero-current test but spoils the on-current
shift = 0.05
i_zero_wrong = dev.current_at(u_eq + shift, 0.0)
i_on_wrong = dev.current_at(u_on + shift, VDD)
assert abs(i_zero_wrong) < 1e-9 and i_on_wrong < 0.8 * i_on
assert abs(dev.mismatch(u_eq + shift, VDD, 0.0)) > shift

# Zero-bias conductance from full solutions against the Fermi integral
dv = 1e-4
g_diff = (dev.current(VDD, dv) - dev.current(VDD, -dv)) / (2 * dv)
g_form = dev.flux_unit / kt * fermi_minus_half(-(E0 + u_eq) / kt)
assert abs(g_diff / g_form - 1) < 1e-5

# Plain substitution: local error factor, failure when on, success when off
es, ed = dev.etas(u_on, VDD, 0.0)
gain = U_C * dev.n_half / kt * (expit(es) + expit(ed))
eps = 1e-6
assert abs((dev.update(u_on + eps, VDD, VDD) - u_on) / eps + gain) < 1e-3 * gain
u_plain, u_plain_off = dev.laplace(VDD, VDD), dev.laplace(0.1, VDD)
for _ in range(200):
    u_plain = dev.update(u_plain, VDD, VDD)
    u_plain_off = dev.update(u_plain_off, 0.1, VDD)
assert gain > 1 and abs(u_plain - u_on) > 0.01
assert abs(u_plain_off - dev.solve(0.1, VDD)) < 1e-11

# Subthreshold swing and drain-induced shift from full solutions
i_off = dev.current(0.0, VDD)
swing = 10.0 / np.log10(dev.current(0.005, VDD) / dev.current(-0.005, VDD))
swing_form = 1000 * np.log(10) * kt / A_G
assert abs(swing / swing_form - 1) < 1e-3


def gate_for(target, vd):
    return brentq(lambda v: np.log(dev.current(v, vd) / target), -0.2, 0.5,
                  xtol=1e-12)


dibl = 1000 * (gate_for(1e-3, 0.3) - gate_for(1e-3, 0.7)) / 0.4
assert abs(dibl / (1000 * A_D / A_G) - 1) < 2e-3

# Neglected effects
n_on = dev.density(u_on, VDD)
v_inj = i_on / TO_UA_UM / n_on * 1e-7                     # cm/s
v_thermal = np.sqrt(2 * kt * H2M / (np.pi * MASS)) / HBAR * 1e-7
mobility = 50.0                                         # cm^2/Vs, rough
sheet_cond = sc.e * dev.density(u_eq, 0.0) * 1e14 * mobility
mfp = sheet_cond / g_form * 1e9                         # nm
trans_full = mfp / (mfp + GATE_LEN)
layer = GATE_LEN * kt / VDD
trans_layer = mfp / (mfp + layer)
r_contact = 200.0                                       # ohm um, rough
i_series = brentq(lambda i: dev.current(VDD, VDD - i * r_contact * 1e-6,
                                        i * r_contact * 1e-6) - i, 0, i_on)
assert 0 < i_series < i_on

b_off = E0 + dev.solve(0.0, VDD)


def tunnel_ratio(length):
    """Current with a symmetric parabolic barrier over the classical one."""
    quantum = np.sqrt(8 * b_off * H2M / MASS) / length   # hbar*omega, eV
    e = np.linspace(0, b_off + 0.8, 6001)
    integrand = (expit(2 * np.pi * (e - b_off) / quantum)
                 * fermi_minus_half(-e / kt))
    area = (0.5 * (integrand[1:] + integrand[:-1]) * np.diff(e)).sum()
    return area / (kt * fermi_half(-b_off / kt)), quantum


tun12, quantum12 = tunnel_ratio(GATE_LEN)
tun5, quantum5 = tunnel_ratio(5.0)
x = quantum12 / (2 * kt)
assert abs(tun12 / (x / np.sin(x)) - 1) < 0.02
assert tun5 > tun12 > 1

hot = Transistor(temp=358.0)
i_off_hot, i_on_hot = hot.current(0.0, VDD), hot.current(VDD, VDD)
valley_gap, valley_mass, valley_degen = 0.2, 0.6, 12     # rough
upper = (valley_degen * valley_mass * np.logaddexp(0, es - valley_gap / kt)
         / (DEGEN * MASS * np.logaddexp(0, es)))
field_on = sc.e * n_on * 1e18 / (KAPPA * sc.epsilon_0) / 1e8
field_drain = VDD / (T_INS * 1e-9) / 1e8
band_gap = 1.8                                          # eV, rough

print(f"mass {MASS} m_e, degeneracy {DEGEN}, T 300 K, kT {kt:.5f} eV")
print(f"weights a_G {A_G}, a_D {A_D}, a_S {A_S:.2f}")
print(f"E0 {E0:.2f} eV, supply {VDD:.2f} V, gate {GATE_LEN:.0f} nm")
print(f"insulator {T_INS:.0f} nm, permittivity {KAPPA:.0f}")
print(f"insulator capacitance {C_INS*100:.3f} uF/cm2")
print(f"charging constant U_C {U_C:.4f} eV nm2")
print(f"density prefactor per half {dev.n_half*100:.4f} e12/cm2")
print(f"current prefactor {dev.flux_unit:.3f} uA/um")
print("gate sweep at V_D = 0.7 V:")
print("V_G(V)  U(eV)  E_top(eV)  N(e12/cm2)  I(uA/um)")
for vg in (0.0, 0.2, 0.4, 0.5, 0.6, 0.7):
    u = dev.solve(vg, VDD)
    print(f"{vg:.1f} {u:.5f} {E0+u:.5f} {dev.density(u, VDD)*100:.4e}"
          f" {dev.current_at(u, VDD):.4e}")
print("drain sweep at V_G = 0.7 V: V_D(V)  U(eV)  I(uA/um)")
for vd in (0.0, 0.05, 0.1, 0.3, 0.7):
    u = dev.solve(VDD, vd)
    print(f"{vd:.2f} {u:.5f} {dev.current_at(u, vd):.3f}")
print(f"on-state U_L {dev.laplace(VDD, VDD):.4f} eV")
print(f"on-state other bracket end {dev.laplace(VDD, VDD)+width_on:.4f} eV")
print(f"bracket width {width_on:.4f} eV, bisections {steps_on}")
print(f"on-state eta source {es:.4f}, drain {ed:.3f}")
print(f"plain-substitution error factor {-gain:.3f}")
print(f"plain-substitution distance after 200 steps {abs(u_plain-u_on):.3f} eV")
print(f"V_D=0, V_G=0.7: one-way current {right:.3f} uA/um")
print(f"V_D=0 net current, k-space sum {right+left:.1e} uA/um")
print(f"V_D=0 net current, drain at 310 K {right+left_hot:.3f} uA/um")
print(f"U wrong by {shift} eV: V_D=0 current {i_zero_wrong:.1e} uA/um")
print(f"U wrong by {shift} eV: on-current {i_on_wrong:.2f} uA/um")
print(f"zero-bias conductance: difference {g_diff:.2f} uA/(um V)")
print(f"zero-bias conductance: formula {g_form:.2f} uA/(um V)")
print(f"swing {swing:.3f}, formula {swing_form:.3f} mV/decade")
print(f"drain-induced shift {dibl:.2f} mV/V")
print(f"on/off ratio {i_on/i_off:.3e}")
print(f"injection velocity {v_inj:.3e}, dilute {v_thermal:.3e} cm/s")
print(f"zero-bias mean free path at {mobility:.0f} cm2/Vs: {mfp:.2f} nm")
print(f"transmission, whole gate {trans_full:.3f}")
print(f"kT layer {layer:.3f} nm, transmission {trans_layer:.3f}")
print(f"on-current factor {trans_full/(2-trans_full):.3f}"
      f" to {trans_layer/(2-trans_layer):.3f}")
print(f"on-current with 2 x {r_contact:.0f} ohm um: {i_series:.1f} uA/um")
print(f"off-state barrier {b_off:.4f} eV")
print(f"off-state tunnelling factor, symmetric barrier: 12 nm {tun12:.3f}, 5 nm {tun5:.3f}")
print(f"358 K: off {i_off_hot:.3e}, on {i_on_hot:.1f} uA/um")
print(f"upper-valley density ratio (gap {valley_gap} eV) {upper:.2e}")
print(f"insulator field: on {field_on:.3f}, V_D/t {field_drain:.2f} MV/cm")
print(f"band-to-band margin (gap {band_gap} eV) {band_gap-b_off-VDD:.3f} eV")
print("all assertions hold")
```

Printed output:

```
mass 0.5 m_e, degeneracy 4, T 300 K, kT 0.02585 eV
weights a_G 0.88, a_D 0.04, a_S 0.08
E0 0.40 eV, supply 0.70 V, gate 12 nm
insulator 4 nm, permittivity 16
insulator capacitance 3.542 uF/cm2
charging constant U_C 3.9809 eV nm2
density prefactor per half 5.3996 e12/cm2
current prefactor 658.240 uA/um
gate sweep at V_D = 0.7 V:
V_G(V)  U(eV)  E_top(eV)  N(e12/cm2)  I(uA/um)
0.0 -0.02800 0.37200 3.0411e-06 3.7073e-04
0.2 -0.20389 0.19611 2.7401e-03 3.3406e-01
0.4 -0.35047 0.04953 7.4167e-01 9.2241e+01
0.5 -0.38175 0.01825 2.1665e+00 2.7985e+02
0.6 -0.40134 -0.00134 3.8849e+00 5.2469e+02
0.7 -0.41637 -0.01637 5.7181e+00 8.0875e+02
drain sweep at V_G = 0.7 V: V_D(V)  U(eV)  I(uA/um)
0.00 -0.39041 0.000
0.05 -0.40609 491.207
0.10 -0.41142 683.916
0.30 -0.41384 754.480
0.70 -0.41637 808.747
on-state U_L -0.6440 eV
on-state other bracket end 1.3848 eV
bracket width 2.0288 eV, bisections 45
on-state eta source 0.6331, drain -26.444
plain-substitution error factor -5.431
plain-substitution distance after 200 steps 0.228 eV
V_D=0, V_G=0.7: one-way current 372.435 uA/um
V_D=0 net current, k-space sum 0.0e+00 uA/um
V_D=0 net current, drain at 310 K -22.704 uA/um
U wrong by 0.05 eV: V_D=0 current 0.0e+00 uA/um
U wrong by 0.05 eV: on-current 164.14 uA/um
zero-bias conductance: difference 12035.92 uA/(um V)
zero-bias conductance: formula 12035.93 uA/(um V)
swing 67.644, formula 67.644 mV/decade
drain-induced shift 45.46 mV/V
on/off ratio 2.181e+06
injection velocity 8.828e+06, dilute 7.609e+06 cm/s
zero-bias mean free path at 50 cm2/Vs: 3.77 nm
transmission, whole gate 0.239
kT layer 0.443 nm, transmission 0.895
on-current factor 0.136 to 0.810
on-current with 2 x 200 ohm um: 500.4 uA/um
off-state barrier 0.3720 eV
off-state tunnelling factor, symmetric barrier: 12 nm 1.227, 5 nm 4.810
358 K: off 4.973e-03, on 882.2 uA/um
upper-valley density ratio (gap 0.2 eV) 2.79e-03
insulator field: on 0.647, V_D/t 1.75 MV/cm
band-to-band margin (gap 1.8 eV) 0.728 eV
all assertions hold
```
